**Spin conductivity of a d-wave altermagnet under a 45-degree rotation**

In crystal axes the spin conductivity tensor, spin up minus spin down, is diag(Δ, −Δ), so a field E at angle θ to crystal x drives spin currents Δ cos 2θ · E along the field and −Δ sin 2θ · E across it. The charge conductivity σ_c is isotropic, and P = Δ/σ_c is the current polarization at θ = 0. The program computes the linear-response tensor by quadrature and asserts that its angular law agrees with a finite-field Fourier solution of the Boltzmann equation at four angles. It also asserts agreement with a four-site cell built bond by bond in the 45-degree device axes, where equal hoppings inside the sublattices give no spin conductivity. Further assertions cover grid convergence, the dilute-limit formula for P, and the longitudinal residue left by a uniform Zeeman splitting. For the chosen model parameters the output gives σ_c = 1.3531 mS, Δ = 1.1603 mS and P = 0.8575. At 45 degrees the spin current along the field vanishes to the printed precision, and the one across it is −11.6031 A/m at 10⁴ V/m.

## Numerical verification

```python
"""Spin conductivity of a two-dimensional d-wave altermagnet.

Result under test: with S = sigma_up - sigma_down = diag(Delta, -Delta) in
crystal axes, a field E at angle theta to crystal x drives the spin currents
    longitudinal = Delta cos(2 theta) E,  transverse = -Delta sin(2 theta) E,
so that 45 degrees turns a spin-polarized current into a transverse one.

Symbols: t_ab  hopping between sublattices A and B (eV)
         t1, t2  hoppings inside A along x, y; exchanged inside B (eV)
         J  staggered exchange (eV);  zeeman  half the uniform spin splitting (eV)
         mu  chemical potential (eV);  kT  thermal energy (eV)
         tau  relaxation time (s);  a  lattice constant (m)
Wave vectors are in units of 1/a.  Spin is +1 (up) or -1 (down).
Spin current is in charge units: J_up - J_down.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

e, hbar = const.e, const.hbar
t_ab, t1, t2, J = 0.15, 0.25, 0.05, 0.50
mu, temperature = -0.60, 300.0
tau, a, field = 20e-15, 0.4e-9, 1.0e4
kT = const.k * temperature / e
# e^2 tau / hbar^2 times one eV: sheet conductivity in S per eV
unit_sigma = e**3 * tau / hbar**2


def k_grid(n):
    k = 2 * np.pi * (np.arange(n) + 0.5) / n
    return np.meshgrid(k, k, indexing="ij")


def bands(kx, ky, spin, zeeman=0.0):
    """Both bands of one spin: list of (energy, dE/dkx, dE/dky)."""
    cx, cy, sx, sy = np.cos(kx), np.cos(ky), np.sin(kx), np.sin(ky)
    mean = -(t1 + t2) * (cx + cy) - spin * zeeman
    diff = -(t1 - t2) * (cx - cy) - spin * J
    root = np.sqrt(diff**2 + 4 * t_ab**2 * (1 + cx) * (1 + cy))
    root_x = (diff * (t1 - t2) * sx - 2 * t_ab**2 * sx * (1 + cy)) / root
    root_y = (-diff * (t1 - t2) * sy - 2 * t_ab**2 * sy * (1 + cx)) / root
    return [(mean + b * root, (t1 + t2) * sx + b * root_x,
             (t1 + t2) * sy + b * root_y) for b in (-1, 1)]


def sigma_linear(spin, n=400, mu_=mu, kT_=kT, zeeman=0.0):
    """Linear-response Boltzmann tensor of one spin, crystal axes, in S."""
    tensor = np.zeros((2, 2))
    for energy, vx, vy in bands(*k_grid(n), spin, zeeman):
        x = (energy - mu_) / kT_
        weight = expit(x) * expit(-x) / kT_
        v = (vx, vy)
        tensor += [[np.mean(p * q * weight) for q in v] for p in v]
    return unit_sigma * tensor


def current_finite_field(spin, theta, n=400, zeeman=0.0):
    """Solve the stationary Boltzmann equation at finite field by Fourier
    transform; return (longitudinal, transverse) sheet current in A/m."""
    along = np.array([np.cos(theta), np.sin(theta)])
    across = np.array([-np.sin(theta), np.cos(theta)])
    shift = e * field * a * tau / hbar * along
    r = np.fft.fftfreq(n) * n
    rx, ry = np.meshgrid(r, r, indexing="ij")
    current = np.zeros(2)
    for energy, vx, vy in bands(*k_grid(n), spin, zeeman):
        f0 = expit(-(energy - mu) / kT)
        f = np.fft.ifft2(np.fft.fft2(f0)
                         / (1 - 1j * (shift[0] * rx + shift[1] * ry))).real
        current -= e**2 / (hbar * a) * np.array(
            [np.mean(vx * f), np.mean(vy * f)])
    return np.array([current @ along, current @ across])


def sigma_device_cell(spin, ta, tb, n=160):
    """Same lattice in a four-site cell aligned with axes turned by 45
    degrees, built bond by bond and diagonalized; tensor in those axes, S."""
    q = 2 * np.pi / np.sqrt(2) * (np.arange(n) + 0.5) / n
    q1, q2 = [g.ravel() for g in np.meshgrid(q, q, indexing="ij")]
    sites = [(0.0, 0.0), (1.0, 0.0), (0.5, 0.5), (1.5, 0.5)]

    def site_index(x, y):
        on_b = 2 if x % 1 else 0
        return on_b + int(np.floor(x) + np.floor(y)) % 2

    h = np.zeros((n * n, 4, 4), complex)
    dh = np.zeros((2, n * n, 4, 4), complex)
    for x, y in sites:
        src = site_index(x, y)
        is_b = src >= 2
        h[:, src, src] += spin * J if is_b else -spin * J
        hop_x, hop_y = (tb, ta) if is_b else (ta, tb)
        bonds = [(s, 0.0, hop_x) for s in (-1.0, 1.0)]
        bonds += [(0.0, s, hop_y) for s in (-1.0, 1.0)]
        bonds += [(p, s, t_ab) for p in (-0.5, 0.5) for s in (-0.5, 0.5)]
        for dx, dy, hop in bonds:
            dst = site_index(x + dx, y + dy)
            d1, d2 = (dx + dy) / np.sqrt(2), (dy - dx) / np.sqrt(2)
            term = -hop * np.exp(-1j * (q1 * d1 + q2 * d2))
            h[:, dst, src] += term
            dh[0, :, dst, src] += -1j * d1 * term
            dh[1, :, dst, src] += -1j * d2 * term
    assert np.allclose(h, np.conj(np.swapaxes(h, 1, 2)))
    energy, u = np.linalg.eigh(h)
    v = [np.sum(np.conj(u) * (d @ u), axis=1).real for d in dh]
    x = (energy - mu) / kT
    weight = expit(x) * expit(-x) / kT
    # the cell holds two primitive cells, hence the factor 1/2
    return unit_sigma * 0.5 * np.array(
        [[np.mean(np.sum(p * s * weight, axis=1)) for s in v] for p in v])


# --- linear-response tensors in crystal axes
up, down = sigma_linear(1), sigma_linear(-1)
charge, spin_t = up + down, up - down
delta, sigma_c = spin_t[0, 0], charge[0, 0]
polarization = delta / sigma_c
assert np.allclose(charge, sigma_c * np.eye(2), atol=1e-9 * sigma_c)
assert np.allclose(spin_t, np.diag([delta, -delta]), atol=1e-9 * sigma_c)
assert abs(polarization) > 0.05
grid_change = np.max(np.abs(sigma_linear(1, n=300) - up)) / sigma_c
assert grid_change < 1e-7

# --- angular law against the finite-field solution
# tolerance: corrections of second order in the small shift e E a tau / hbar
angles = [0.0, 22.5, 45.0, 90.0]
rows = []
for deg in angles:
    th = np.radians(deg)
    j_up = current_finite_field(1, th)
    j_dn = current_finite_field(-1, th)
    law = delta * field * np.array([np.cos(2 * th), -np.sin(2 * th)])
    assert np.allclose(j_up - j_dn, law, atol=1e-5 * sigma_c * field)
    assert np.allclose(j_up + j_dn, [sigma_c * field, 0],
                       atol=1e-5 * sigma_c * field)
    rows.append((deg, j_up, j_dn))
j_up45, j_dn45 = rows[2][1], rows[2][2]
deflect_up = np.degrees(np.arctan2(j_up45[1], j_up45[0]))
deflect_dn = np.degrees(np.arctan2(j_dn45[1], j_dn45[0]))
assert abs(abs(deflect_up) - np.degrees(np.arctan(abs(polarization)))) < 1e-2
assert abs(deflect_up + deflect_dn) < 1e-2

# --- cell aligned with the 45-degree device axes
dev_up = sigma_device_cell(1, t1, t2)
dev_dn = sigma_device_cell(-1, t1, t2)
dev_spin, dev_charge = dev_up - dev_dn, dev_up + dev_dn
assert np.allclose(dev_spin, [[0, -delta], [-delta, 0]], atol=1e-6 * sigma_c)
assert np.allclose(dev_charge, sigma_c * np.eye(2), atol=1e-6 * sigma_c)
t_mean = (t1 + t2) / 2
plain_up = sigma_device_cell(1, t_mean, t_mean)
plain_dn = sigma_device_cell(-1, t_mean, t_mean)
plain_ratio = np.max(np.abs(plain_up - plain_dn)) / plain_up[0, 0]
assert plain_ratio < 1e-7

# --- dilute limit of the polarization from the band-bottom masses
root0 = np.sqrt(J**2 + 16 * t_ab**2)
p_dilute = J * (t1 - t2) / ((t1 + t2) * root0 + 4 * t_ab**2)
bottom = -2 * (t1 + t2) - root0


def dilute_polarization(kT_):
    s = sigma_linear(1, n=600, mu_=bottom - 10 * kT_, kT_=kT_)
    return (s[0, 0] - s[1, 1]) / (s[0, 0] + s[1, 1])


p_warm, p_cold = dilute_polarization(0.004), dilute_polarization(0.002)
p_extrapolated = 2 * p_cold - p_warm
# tolerance: terms of second order in kT remain after the extrapolation
assert abs(p_extrapolated - p_dilute) < 2e-3

# --- broken symmetry: a uniform Zeeman splitting leaves a longitudinal part
zeeman = 0.05
s_z = sigma_linear(1, zeeman=zeeman) - sigma_linear(-1, zeeman=zeeman)
j_z = (current_finite_field(1, np.pi / 4, zeeman=zeeman)
       - current_finite_field(-1, np.pi / 4, zeeman=zeeman))
expected = field * np.array([np.trace(s_z) / 2, (s_z[1, 1] - s_z[0, 0]) / 2])
assert np.allclose(j_z, expected, atol=1e-5 * sigma_c * field)
assert abs(j_z[0]) > 1e-3 * sigma_c * field

filling = [sum(np.mean(expit(-(b[0] - mu) / kT)) for b in bands(*k_grid(400), s))
           for s in (1, -1)]

print(f"hopping A-B t = {t_ab:.2f} eV, t1 = {t1:.2f} eV, t2 = {t2:.2f} eV")
print(f"exchange J = {J:.2f} eV, chemical potential = {mu:.2f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"relaxation time = {tau*1e15:.0f} fs, lattice constant = {a*1e9:.1f} nm")
print(f"field = {field:.0f} V/m")
print(f"wave-vector shift e E a tau/hbar = {e*field*a*tau/hbar:.3e} (no unit)")
print(f"conductivity unit e^2 tau/hbar^2 = {unit_sigma*1e3:.4f} mS per eV")
print(f"electrons per cell: up {filling[0]:.4f}, down {filling[1]:.4f}")
print(f"band bottom = {bottom:.4f} eV")
print(f"sigma_up   xx = {up[0,0]*1e3:.4f} mS, yy = {up[1,1]*1e3:.4f} mS")
print(f"sigma_down xx = {down[0,0]*1e3:.4f} mS, yy = {down[1,1]*1e3:.4f} mS")
print(f"charge conductivity sigma_c = {sigma_c*1e3:.4f} mS")
print(f"spin conductivity Delta = {delta*1e3:.4f} mS")
print(f"polarization P = Delta/sigma_c = {polarization:.4f}")
print(f"relative grid change, 300 to 400 points = {grid_change:.1e}")
print("finite-field solution, sheet currents in A/m:")
for deg, ju, jd in rows:
    c, s = ju + jd, ju - jd
    print(f"  angle {deg:4.1f} deg: charge along {c[0]:.4f}, "
          f"spin along {s[0]+0.0:.4f}, spin across {s[1]+0.0:.4f}")
print(f"45 deg: deflection up {deflect_up:.2f} deg, down {deflect_dn:.2f} deg")
print(f"45 deg: spin across / charge along = "
      f"{(j_up45-j_dn45)[1]/(j_up45+j_dn45)[0]:.4f}")
print(f"device cell: spin along = {dev_spin[0,0]*1e3:.4f} mS, "
      f"spin across = {dev_spin[1,0]*1e3:.4f} mS")
print(f"device cell, t1 = t2 = {t_mean:.2f} eV: "
      f"largest spin/up conductivity ratio = {plain_ratio:.1e}")
print(f"dilute-limit polarization, formula = {p_dilute:.4f}")
print(f"dilute polarization at kT = 0.004 eV: {p_warm:.4f}")
print(f"dilute polarization at kT = 0.002 eV: {p_cold:.4f}")
print(f"dilute polarization, extrapolated = {p_extrapolated:.4f}")
print(f"Zeeman {zeeman:.2f} eV: S_xx = {s_z[0,0]*1e3:.4f} mS, "
      f"S_yy = {s_z[1,1]*1e3:.4f} mS")
print(f"Zeeman, 45 deg: spin along = {j_z[0]:.4f} A/m, "
      f"spin across = {j_z[1]:.4f} A/m")
print("checks complete")
```

Output:

```
hopping A-B t = 0.15 eV, t1 = 0.25 eV, t2 = 0.05 eV
exchange J = 0.50 eV, chemical potential = -0.60 eV
temperature = 300 K, kT = 0.02585 eV
relaxation time = 20 fs, lattice constant = 0.4 nm
field = 10000 V/m
wave-vector shift e E a tau/hbar = 1.215e-04 (no unit)
conductivity unit e^2 tau/hbar^2 = 7.3962 mS per eV
electrons per cell: up 0.4915, down 0.4915
band bottom = -1.3810 eV
sigma_up   xx = 1.2567 mS, yy = 0.0964 mS
sigma_down xx = 0.0964 mS, yy = 1.2567 mS
charge conductivity sigma_c = 1.3531 mS
spin conductivity Delta = 1.1603 mS
polarization P = Delta/sigma_c = 0.8575
relative grid change, 300 to 400 points = 3.0e-17
finite-field solution, sheet currents in A/m:
  angle  0.0 deg: charge along 13.5315, spin along 11.6031, spin across -0.0000
  angle 22.5 deg: charge along 13.5315, spin along 8.2047, spin across -8.2047
  angle 45.0 deg: charge along 13.5315, spin along -0.0000, spin across -11.6031
  angle 90.0 deg: charge along 13.5315, spin along -11.6031, spin across -0.0000
45 deg: deflection up -40.61 deg, down 40.61 deg
45 deg: spin across / charge along = -0.8575
device cell: spin along = 0.0000 mS, spin across = -1.1603 mS
device cell, t1 = t2 = 0.15 eV: largest spin/up conductivity ratio = 1.8e-16
dilute-limit polarization, formula = 0.3083
dilute polarization at kT = 0.004 eV: 0.3118
dilute polarization at kT = 0.002 eV: 0.3101
dilute polarization, extrapolated = 0.3083
Zeeman 0.05 eV: S_xx = 1.1646 mS, S_yy = -1.1445 mS
Zeeman, 45 deg: spin along = 0.1005 A/m, spin across = -11.5455 A/m
checks complete
```
